**Indistinguishability and efficiency of a vibronic single-photon emitter**

Take an emitter with zero-phonon fraction $D=e^{-S}$, a zero-phonon line broadened only by emission, and a sideband that relaxes fast enough for its own contribution to two-photon interference to be negligible. The unfiltered indistinguishability is then $I\simeq D^2$. A passive filter centred on the zero-phonon line, with zero-phonon transmission $T_0$, obeys $\eta\sqrt I\simeq DT_0$, and a weakly coupled cavity resonant with that line obeys $\eta\simeq CD/(CD+\sqrt I)$. Here $\eta$ is the collection efficiency, $S$ the Huang-Rhys factor and $C=4g^2/(\kappa\Gamma_0)$, with coupling $g$, cavity linewidth $\kappa$ and leakage rate $\Gamma_0$. The program solves a master equation for emitter, damped vibration and filter or cavity, and asserts that its efficiencies and indistinguishabilities agree with these laws within stated tolerances. It also asserts the beam-splitter relation between coincidences and purity, the failure of the $D^2$ law for a fast emitter, and the best cavity width $2g\sqrt D$ among the sampled widths. For $S=0.3$ the output shows $I=0.549$ without a filter. At a target $I=0.90$ the laws give an efficiency of 0.781 with a filter and 0.886 with a cavity of $C=10$.

## Numerical check

```python
"""
Photon indistinguishability I and collection efficiency eta of an emitter with
a vibronic sideband. Result under test, for a zero-phonon line broadened only by
emission, sideband lines each so broad compared with the emission rate that they
add negligibly to the interference, and a filter or cavity centred on the
zero-phonon line:
  unfiltered light : I = D^2, D = exp(-S) the zero-phonon fraction
  passive filter   : eta*sqrt(I) = D*T0, T0 = zero-phonon transmission
  weak cavity      : eta = C*D/(C*D + sqrt(I)), C = 4 g^2/(kappa*Gamma0)
S: Huang-Rhys factor; Omega: vibrational energy; gamma: vibrational damping;
Gamma: emission rate; kappa: full linewidth of filter or cavity; g: coupling.
All energies and hbar*rates are in meV. The reference side is a master equation
in the polaron frame, with two-time correlations from Lyapunov equations.
"""
import numpy as np
from math import factorial
from scipy.constants import hbar, e as charge
from scipy.integrate import simpson
from scipy.linalg import expm, solve_continuous_lyapunov

S, OMEGA, GAMMA_V, GAMMA0 = 0.3, 20.0, 1.0, 1.0e-3
NV = 6                                   # vibrational levels kept
D = np.exp(-S)
levels = np.arange(16)
weights = np.array([D * S**n / factorial(n) for n in levels])

big = np.diag(np.sqrt(np.arange(1, 40)), 1)
DISPLACE = expm(np.sqrt(S) * (big.T - big))[:NV, :NV]
b = np.diag(np.sqrt(np.arange(1, NV)), 1)
number = np.diag(np.arange(NV))
one_v, zero_v = np.eye(NV), np.zeros((NV, NV))


def master(Gamma, kappa, mode, g=0.0):
    """Return (eta, I) for mode 'free', 'filter' or 'cavity'."""
    h_vib = (OMEGA - 0.5j * GAMMA_V) * number
    h_e = h_vib - 0.5j * Gamma * one_v
    h_c = h_vib - 0.5j * kappa * one_v
    to_c, to_e = zero_v, zero_v
    detect, rate = np.hstack([zero_v, one_v]), kappa
    if mode == "free":
        detect, rate = np.hstack([DISPLACE, zero_v]), Gamma
    elif mode == "filter":               # one-way drive, two equal mirrors
        to_c = -1j * np.sqrt(Gamma * kappa / 2) * DISPLACE
        rate = kappa / 2
    else:                                # two-way coherent coupling
        to_c, to_e = g * DISPLACE, g * DISPLACE.T
    h = np.block([[h_e, to_e], [to_c, h_c]])
    b2 = np.kron(np.eye(2), b)
    one = np.eye(2 * NV)
    # one-excitation density matrix, row-major vectorization
    liou = (-1j * np.kron(h, one) + 1j * np.kron(one, h.conj())
            + GAMMA_V * np.kron(b2, b2))
    # coherence between the zero- and one-excitation spaces
    coh = (-1j * np.kron(h_vib, one) + 1j * np.kron(one_v, h.conj())
           + GAMMA_V * np.kron(b, b2))
    start = np.zeros((2 * NV)**2, complex)
    start[0] = 1.0
    rho_int = np.linalg.solve(liou, -start).reshape(2 * NV, 2 * NV)
    eta = rate * np.trace(detect.conj().T @ detect @ rho_int).real
    d_vec = detect.astype(complex).ravel()
    tau_int = solve_continuous_lyapunov(coh.conj().T,
                                        -np.outer(d_vec, d_vec.conj()))
    t_int = solve_continuous_lyapunov(liou, -np.outer(start, start.conj()))
    act = np.kron(detect, one)
    g1_sq = np.trace(tau_int @ act @ t_int @ act.conj().T).real
    return eta, 2 * rate**2 * g1_sq / eta**2


def quadrature(modes, Gamma):
    """Unfiltered I from the vibronic correlation function."""
    d_all = np.exp(-sum(m[0] for m in modes))
    slow = min(m[2] for m in modes)
    tau = np.linspace(0, 40 / (Gamma + slow / 2), 200001)
    exponent = sum(s * (1 - np.exp(-(1j * w + y / 2) * tau))
                   for s, w, y in modes)
    excess = np.exp(-2 * exponent.real) - d_all**2
    return d_all**2 + Gamma * simpson(np.exp(-Gamma * tau) * excess, x=tau)


def line_sum(Gamma, gamma):
    return np.sum(weights**2 * Gamma / (Gamma + levels * gamma))


def filter_eta(Gamma, kappa):
    a = (kappa + Gamma + levels * GAMMA_V) / 2
    return kappa / 2 * np.sum(weights * a / (a**2 + (levels * OMEGA)**2))


def sideband_pass(kappa):
    n = levels[1:]
    width = kappa + n * GAMMA_V
    passed = kappa * width / (4 * (n * OMEGA)**2 + width**2)
    return np.sum(weights[1:] * passed) / (1 - D)


# Beam splitter: explicit two-boson coincidence probability for a mixed state
rng = np.random.default_rng(4)
z = rng.normal(size=(3, 3)) + 1j * rng.normal(size=(3, 3))
rho = z @ z.conj().T
rho /= np.trace(rho).real
port = [np.kron(np.eye(2)[:, [k]], np.eye(3)) for k in range(2)]
pair = np.kron(port[0], port[1])
swapped = pair.reshape(6, 6, 9).transpose(1, 0, 2).reshape(36, 9)
bosons = (pair + swapped) / np.sqrt(2)
splitter = np.kron(np.array([[1, 1], [1, -1]]) / np.sqrt(2), np.eye(3))
out = np.kron(splitter, splitter) @ bosons
proj = [p @ p.T for p in port]
both = np.kron(proj[0], proj[1]) + np.kron(proj[1], proj[0])
p_coinc = np.trace(both @ out @ np.kron(rho, rho) @ out.conj().T).real
purity = np.trace(rho @ rho).real
assert abs(p_coinc - (1 - purity) / 2) < 1e-12

print(f"Huang-Rhys factor S = {S:.2f}")
print(f"vibration = {OMEGA:.1f} meV, damping = {GAMMA_V:.1f} meV")
print(f"emission rate Gamma0 = {GAMMA0:.4f} meV")
print(f"lifetime = {hbar / (GAMMA0 * 1e-3 * charge) * 1e9:.4f} ns")
print(f"zero-phonon fraction D = {D:.5f}, D^2 = {D**2:.5f}")
print(f"beam-splitter test: purity {purity:.5f}, coincidence {p_coinc:.5f}")

# Unfiltered emission
print("UNFILTERED: Gamma (meV), I master, I quadrature, I line sum")
for Gamma in (GAMMA0, 0.5):
    eta, ind = master(Gamma, 1.0, "free")
    quad = quadrature([(S, OMEGA, GAMMA_V)], Gamma)
    total = line_sum(Gamma, GAMMA_V)
    assert abs(eta - 1) < 1e-5 and abs(ind - quad) < 1e-5
    assert abs(quad - total) < 1e-3      # neglected terms of order Gamma*(Gamma+gamma)/Omega^2
    if Gamma == GAMMA0:
        assert abs(ind - D**2) < 2e-4
    else:
        assert ind - D**2 > 5e-3         # the squared law must fail here
    print(f"  {Gamma:.4f}  {ind:.5f}  {quad:.5f}  {total:.5f}")
long_lived = quadrature([(S, OMEGA, 1e-3)], 0.1)
sum_squares = np.sum(weights**2)
assert abs(long_lived - line_sum(0.1, 1e-3)) < 1e-4
assert abs(long_lived - sum_squares) < 2e-3
print(f"long-lived mode (damping 0.001, Gamma 0.1 meV): I = {long_lived:.5f}")
print(f"  sum of squared line weights = {sum_squares:.5f}")
two_modes = [(0.3, 20.0, 1.0), (0.2, 33.0, 1.5)]
two_ind = quadrature(two_modes, GAMMA0)
two_d = np.exp(-sum(m[0] for m in two_modes))
assert abs(two_ind - two_d**2) < 5e-4
print(f"two modes (S 0.3, 0.2; 20, 33 meV): I = {two_ind:.5f}, D^2 = {two_d**2:.5f}")

# Passive filter
print("FILTER: Gamma, kappa (meV), T0, eta, I, (D*T0/eta)^2, eta*sqrt(I)")
for Gamma, kappa in ((GAMMA0, GAMMA0 * 2), (GAMMA0, 1.0), (GAMMA0, 10.0),
                     (GAMMA0, 40.0), (GAMMA0, 200.0), (0.5, 40.0)):
    eta, ind = master(Gamma, kappa, "filter")
    t0 = kappa / (kappa + Gamma)
    bound = (D * t0 / eta)**2
    assert abs(eta - filter_eta(Gamma, kappa)) < 1e-5
    assert ind >= bound - 1e-7
    if Gamma == GAMMA0:
        assert abs(ind - bound) < 1e-3
    print(f"  {Gamma:.4f} {kappa:.3f} {t0:.5f} {eta:.5f} {ind:.5f}"
          f" {bound:.5f} {eta * np.sqrt(ind):.5f}")

# Cavity at fixed cooperativity
COOP = 10.0
print(f"CAVITY, C = {COOP:.0f}: kappa, g (meV), F, eta, I, eta law, I law")
etas, inds = [], []
for kappa in (0.5, 5.0, 20.0, 80.0, 400.0):
    g = np.sqrt(COOP * kappa * GAMMA0) / 2
    eta, ind = master(GAMMA0, kappa, "cavity", g)
    passed = sideband_pass(kappa)
    root = D / (D + (1 - D) * passed)
    law = COOP * D / (COOP * D + root)
    assert abs(eta - law) < 3e-3 and abs(ind - root**2) < 2e-3
    etas.append(eta)
    inds.append(ind)
    print(f"  {kappa:.1f} {g:.4f} {passed:.5f} {eta:.5f} {ind:.5f}"
          f" {law:.5f} {root**2:.5f}")
assert np.all(np.diff(etas) > 0) and np.all(np.diff(inds) < 0)
print(f"eta limits at this C: broad {COOP / (1 + COOP):.5f},"
      f" narrow {COOP * D / (1 + COOP * D):.5f}")

# Cavity at fixed coupling
G_FIX = 0.1
best = 2 * G_FIX * np.sqrt(D)
print(f"CAVITY, g = {G_FIX:.1f} meV: kappa (meV), C, eta, 1-I, eta law")
scan = []
for kappa in (best / 8, best / 2, best, 2 * best, 5.0, 50.0):
    coop = 4 * G_FIX**2 / (kappa * GAMMA0)
    eta, ind = master(GAMMA0, kappa, "cavity", G_FIX)
    if kappa <= 2 * best:
        law = kappa / (kappa + GAMMA0) * coop * D / (1 + coop * D)
        assert abs(eta - law) < 1e-3
    else:
        root = D / (D + (1 - D) * sideband_pass(kappa))
        law = coop * D / (coop * D + root)
        assert abs(eta - law) < 3e-3 and abs(ind - root**2) < 2e-3
    scan.append(eta)
    print(f"  {kappa:.4f} {coop:.3f} {eta:.5f} {1 - ind:.3e} {law:.5f}")
assert int(np.argmax(scan)) == 2
peak = (best / (best + GAMMA0))**2
assert abs(scan[2] - peak) < 1e-3
print(f"best kappa = {best:.5f} meV, predicted peak eta = {peak:.5f}")

print(f"SAME TARGET I: I, filter eta, cavity eta at C = {COOP:.0f}")
for target in (0.80, 0.90, 0.99):
    root = np.sqrt(target)
    print(f"  {target:.2f}  {D / root:.5f}  {COOP * D / (COOP * D + root):.5f}")

print("success")
```

Output:

```
Huang-Rhys factor S = 0.30
vibration = 20.0 meV, damping = 1.0 meV
emission rate Gamma0 = 0.0010 meV
lifetime = 0.6582 ns
zero-phonon fraction D = 0.74082, D^2 = 0.54881
beam-splitter test: purity 0.50826, coincidence 0.24587
UNFILTERED: Gamma (meV), I master, I quadrature, I line sum
  0.0010  0.54886  0.54886  0.54886
  0.5000  0.56597  0.56597  0.56550
long-lived mode (damping 0.001, Gamma 0.1 meV): I = 0.59883
  sum of squared line weights = 0.59933
two modes (S 0.3, 0.2; 20, 33 meV): I = 0.36792, D^2 = 0.36788
FILTER: Gamma, kappa (meV), T0, eta, I, (D*T0/eta)^2, eta*sqrt(I)
  0.0010 0.002 0.66667 0.49388 1.00000 1.00000 0.49388
  0.0010 1.000 0.99900 0.74037 0.99921 0.99921 0.74008
  0.0010 10.000 0.99990 0.75559 0.96108 0.96108 0.74074
  0.0010 40.000 0.99998 0.85912 0.74354 0.74353 0.74081
  0.0010 200.000 1.00000 0.98465 0.56609 0.56605 0.74085
  0.5000 40.000 0.98765 0.85000 0.74717 0.74096 0.73473
CAVITY, C = 10: kappa, g (meV), F, eta, I, eta law, I law
  0.5 0.0354 0.00043 0.87933 0.99970 0.88108 0.99970
  5.0 0.1118 0.01646 0.88149 0.98855 0.88167 0.98858
  20.0 0.2236 0.18509 0.88744 0.88201 0.88749 0.88206
  80.0 0.4472 0.74937 0.90337 0.62803 0.90339 0.62771
  400.0 1.0000 0.98263 0.90872 0.55431 0.90872 0.55379
eta limits at this C: broad 0.90909, narrow 0.88107
CAVITY, g = 0.1 meV: kappa (meV), C, eta, 1-I, eta law
  0.0215 1858.935 0.95490 8.398e-04 0.95490
  0.0861 464.734 0.98565 2.414e-04 0.98565
  0.1721 232.367 0.98848 1.690e-04 0.98848
  0.3443 116.183 0.98565 2.254e-04 0.98565
  5.0000 8.000 0.85616 1.144e-02 0.85634
  50.0000 0.800 0.41473 3.005e-01 0.41473
best kappa = 0.17214 meV, predicted peak eta = 0.98848
SAME TARGET I: I, filter eta, cavity eta at C = 10
  0.80  0.82826  0.89227
  0.90  0.78089  0.88648
  0.99  0.74455  0.88159
success
```
